# Recovering Nucleation History from the Radii of Isolated Islands

A surface that should stay bare during area-selective atomic layer deposition is imaged after the last cycle. It carries scattered islands of the deposited material, some large and some small. If every island grows by the same amount per cycle, the large ones are old and the small ones young, so the image records when selectivity was lost. The aim is to read that record cycle by cycle, with error bars.

Two things spoil a direct reading. Islands that have grown into each other have no clean radius, so they are left out of the histogram, and large islands are lost in this way more often than small ones. The measured radii also carry a sizing error, which files some islands under the wrong cycle. Both effects can be corrected, and both corrections change the counting errors.

## Two cycles by hand

Take a process of two cycles and measure lengths in an arbitrary unit. An island has radius $r_0=1$ at the end of the cycle in which it is born, and gains $g=2$ in each later cycle. At the end, islands born in cycle 1 have radius $R_1=3$ and those born in cycle 2 have $R_2=1$. On a counted area $A=10000\pi$ the histogram of islands that touch no other holds 22 large and 38 small ones.

**Sizing.** Put the boundary between the bins at radius 2. Both true radii lie at distance 1 from it, so a symmetric sizing error misfiles both kinds with equal probability, here taken as 0.1. If $n_1$ and $n_2$ are the expected numbers of isolated islands from each cycle, the expected counts are

$$c_1=0.9\,n_1+0.1\,n_2,\qquad c_2=0.1\,n_1+0.9\,n_2 .$$

Multiplying the first equation by 0.9, the second by 0.1 and subtracting removes $n_2$ and leaves $0.9c_1-0.1c_2=0.8\,n_1$. Therefore

$$n_1=\frac{0.9\cdot22-0.1\cdot38}{0.8}=20,\qquad n_2=\frac{0.9\cdot38-0.1\cdot22}{0.8}=40 .$$

**Contact.** Let $J_k$ be the nucleation rate in cycle $k$: the expected number of nuclei per *uncovered* area in that cycle. Imagine candidate nuclei scattered independently over the whole plane with density $J_k$. A candidate that lands on an existing island does not form a new one. An island from cycle $k$ stays isolated if no candidate falls where it would lead to contact. The relevant areas are as follows.

- Two islands from cycle 1 touch if their centres are closer than $3+3$, which gives $E_{11}=36\pi$.
- Two islands from cycle 2 touch if their centres are closer than $1+1$, which gives $E_{22}=4\pi$.
- For a young island, an old one within $3+1$ is fatal, so $E_{21}=16\pi$.
- For an old island, a young one within $3+1$ is fatal, but candidates of cycle 2 cannot nucleate on the old island, whose radius was then 1. The harmful region is a ring, $E_{12}=16\pi-\pi=15\pi$.

The last two differ although the contact distance is the same, because burial protects the older island from the younger and not the reverse.

For independently scattered points the probability that a region is empty is the exponential of minus the expected number in it. With $x_k=AJ_k$,

$$n_1=x_1e^{-(36x_1+15x_2)/10000},\qquad n_2=x_2e^{-(16x_1+4x_2)/10000}.$$

Moving the exponentials to the other side gives a scheme for iteration. Start from $x=(20,40)$. The exponents are $(720+600)/10000=0.132$ and $(320+160)/10000=0.048$, so the next values are $20e^{0.132}=22.8$ and $40e^{0.048}=42.0$. Repeating the step gives $(23.1,42.2)$ and then $(23.2,42.2)$, where it settles. The large islands needed a correction of 16 %, the small ones of 6 %.

**Errors.** Unfolding the sizing error combines the two counts with weights $0.9/0.8$ and $-0.1/0.8$. With Poisson variances 22 and 38,

$$\mathrm{var}(n_1)=\frac{0.81\cdot22+0.01\cdot38}{0.64}=28.4,\qquad \mathrm{var}(n_2)=\frac{0.01\cdot22+0.81\cdot38}{0.64}=48.4,$$

$$\mathrm{cov}(n_1,n_2)=-\frac{0.09\,(22+38)}{0.64}=-8.4 .$$

The variance of the sum is $28.4+48.4-2\cdot8.4=60$, the total count: misfiling moves islands between cycles but does not create or destroy them.

Isolated islands are not quite Poisson, however, since they keep each other at a distance. As derived below, this subtracts $n_kn_j\pi(R_k+R_j)^2/A$ from each entry: 1.4, 0.6 and 1.3. The covariance entries become 27.0, 47.8 and $-9.7$.

Finally, a small change in $n$ must be carried to $x$. Taking logarithms of the two isolation equations and differentiating gives

$$\frac{\delta x_1}{x_1}-\frac{36\,\delta x_1+15\,\delta x_2}{10000}=\frac{\delta n_1}{n_1},\qquad
\frac{\delta x_2}{x_2}-\frac{16\,\delta x_1+4\,\delta x_2}{10000}=\frac{\delta n_2}{n_2}.$$

Solving this pair at $x=(23.2,42.2)$ yields

$$\delta x_1=1.27\,\delta n_1+0.04\,\delta n_2,\qquad \delta x_2=0.09\,\delta n_1+1.08\,\delta n_2 .$$

The variance of $x_1$ is $1.27^2\cdot27.0-2\cdot1.27\cdot0.04\cdot9.7+0.04^2\cdot47.8$, which is 42 when the coefficients are not rounded, and that of $x_2$ comes to about 54 in the same way. The history is $x_1=23.2\pm6.5$ and $x_2=42.2\pm7.3$. Division by $A$ turns these numbers into rates.

## The general method

Let there be $N$ cycles. An island born in cycle $k$ ends with

$$R_k=r_0+g(N-k),\qquad\text{so that}\qquad k=N-\frac{R-r_0}{g}.$$

The assumptions are that $r_0$ and $g$ are known, the sizing error is unbiased and of known spread, islands are circular and do not move, candidates in each cycle are independent and uniformly distributed, and every isolated island is detected. The counted area is surrounded by an imaged guard border of width $2R_1$, the largest possible contact distance, so that contacts across its edge are seen.

**Sizing response.** Use bins of width $g$ centred on the $R_k$, with the first and last bins open-ended. For a Gaussian sizing error of standard deviation $s$, let $M_{ik}$ be the probability that an island from cycle $k$ is filed in bin $i$. Each column of $M$ sums to one. If $h_k$ is the density of isolated islands from cycle $k$, the expected histogram is $AMh$, and the estimate is

$$h=M^{-1}c/A .$$

**Isolation law.** The areas found by hand become

$$E_{kj}=\pi(R_k+R_j)^2-\pi\rho_{kj}^2,\qquad
\rho_{kj}=\begin{cases} r_0+g(j-1-k), & j>k,\\ 0, & j\le k.\end{cases}$$

Here $\rho_{kj}$ is the radius of the older island just before cycle $j$, and

$$h_k=J_k\exp\Big(-\sum_jE_{kj}J_j\Big).$$

If the regions $E_{kj}$ contain no candidate, the island certainly forms and stays isolated. The converse needs a check, because a candidate in the region may itself have been buried by a third island, born in cycle $m$. The candidate is then closer than $\rho_{mj}$ to the third island and closer than $R_k+R_j$ to the first, so the centres of these two islands are closer than

$$R_k+R_j+\rho_{mj}=R_k+R_m+r_0-g .$$

For $r_0\le g$, as in both examples here, the two islands therefore touch in the end. The first island is not isolated in either case, and the law is exact. For $r_0>g$ the third island can bury the candidate and still stay clear of the first. The law then underestimates $h_k$, by a relative amount that needs two further candidates and is therefore of second order in density.

**Inversion.** The history solves

$$J_k=h_k\exp\Big(\sum_jE_{kj}J_j\Big),$$

iterated from $J=h$. As long as no unfolded $h_k$ is negative (unfolding can produce one in a nearly empty bin), the right side increases with every $J_j$, so the iterates rise. If a solution exists, they start below it and cannot pass it, so they converge to the smallest solution. Near that solution an error $\delta J_j$ produces a new error $J_kE_{kj}\delta J_j$, and the speed of convergence is set by the spectral radius of the matrix with elements $J_kE_{kj}$.

A process with a single cycle shows where the method ends. There $h=Je^{-EJ}$, which has slope $(1-EJ)e^{-EJ}$ and reaches its maximum $1/(eE)$ at $J=1/E$. Below this maximum two rates give the same isolated density: a sparse surface, and a crowded one on which most islands have merged. The iteration selects the sparse one. To first order $\delta J/J=(\delta h/h)/(1-EJ)$, which diverges as $EJ\to1$. Close to the maximum this linear error bar loses its meaning, and a measured density that fluctuates above the maximum has no solution at all. The isolation law is not what fails here: with a single cycle nothing can be buried, and the law is exact. The limit is set by the amplified errors, so the method belongs to the regime where the exponents are well below one.

**Counting covariance.** Let $H_k$ be the actual number of isolated islands from cycle $k$. The covariance of two counts is the integral over all pairs of positions of the true pair density minus the product $h_kh_j$, plus the Poisson term $Ah_k$ when $j=k$. Two isolated islands cannot have centres closer than $R_k+R_j$, so the pair density vanishes there. At larger distances it equals $h_kh_j$ to leading order. Ignoring the edge of the counted area,

$$\mathrm{Cov}(H_k,H_j)=A h_k\delta_{kj}-A\,Q_{kj},\qquad Q_{kj}=h_kh_j\,\pi(R_k+R_j)^2 .$$

Sizing then distributes each island over the bins independently. For fixed $H$ this is a multinomial draw, whose average covariance is $\mathrm{diag}(AMh)-M\,\mathrm{diag}(Ah)\,M^{T}$. The variation of $H$ itself adds $M\,\mathrm{Cov}(H)\,M^T$. In the sum the terms with $\mathrm{diag}(Ah)$ cancel:

$$\mathrm{Cov}(c)=\mathrm{diag}(AMh)-A\,MQM^T .$$

The observed counts $c$ estimate $AMh$. Multiplying by $M^{-1}/A$ from the left and its transpose from the right gives

$$\mathrm{Cov}(h)=\frac{M^{-1}\mathrm{diag}(c)\,M^{-T}}{A^2}-\frac{Q}{A}.$$

**Propagation.** Differentiating $\ln J_k-\sum_jE_{kj}J_j=\ln h_k$ gives

$$\sum_j\Big(\frac{\delta_{kj}}{J_k}-E_{kj}\Big)\delta J_j=\frac{\delta h_k}{h_k}.$$

Hence $\delta J=T\,\delta h$ and

$$T=\big[\mathrm{diag}(1/J)-E\big]^{-1}\mathrm{diag}(1/h),\qquad \mathrm{Cov}(J)=T\,\mathrm{Cov}(h)\,T^T .$$

For sparse islands and perfect sizing, $E J\to0$ and $M\to1$. Then $J_k=c_k/A$ with relative error $1/\sqrt{c_k}$, the plain reading of the histogram.

## When single cycles cannot be resolved

Unfolding is harmless only while the sizing error is well below the growth per cycle. The hardest pattern to recover is a rate that alternates up and down from one cycle to the next. Far from the end bins, sizing multiplies this pattern by a factor $\lambda$: the average of $+1$ for islands filed in the right bin, $-1$ for one bin off, $+1$ for two bins off, and so on. This is the Gaussian average of a square wave in the sizing error $\xi$, with Fourier series

$$S(\xi)=\frac4\pi\sum_{n=0}^{\infty}\frac{(-1)^n}{2n+1}\cos\frac{(2n+1)\pi\xi}{g}.$$

The Gaussian average of $\cos a\xi$ is $e^{-a^2s^2/2}$, so

$$\lambda=\frac4\pi\sum_{n=0}^{\infty}\frac{(-1)^n}{2n+1}\exp\!\Big[-\frac{(2n+1)^2\pi^2s^2}{2g^2}\Big].$$

Unfolding divides by $\lambda$ and so multiplies the noise in this pattern by $1/\lambda$. For $s=0.2$ nm and $g=0.6$ nm the factor is 1.365, a modest price. At the same sizing error, a film growing 0.1 nm per cycle has a factor of $2.9\times10^8$ in a long run of cycles. The end bins lower this for short runs: the largest amplification by $M^{-1}$ is about $8\times10^5$ for 12 cycles and $2.4\times10^8$ for 72. No realistic number of islands compensates for that, and the history of single cycles is lost.

What can still be recovered is a coarser history. If six such cycles are grouped and the rate is taken as constant within each group, the bins are again 0.6 nm wide and the factor falls to 2.1. It stays above 1.365 because the islands of one group have six different radii, some of them close to a bin boundary.

## Twelve cycles of tungsten

The example has the scale of tungsten deposition losing its selectivity on SiO₂. There are 12 cycles, with $g=0.6$ nm, $r_0=0.5$ nm and $s=0.2$ nm. Sixteen images with a counted side of 500 nm give $A=4.0\times10^6$ nm². The history is a chosen one: a burst in the first cycles, as from surface defects present at the start, followed by a slow rise. Islands were placed at random according to it, buried or merged where they met, and sized with random errors. The isolated ones number 1804.

The oldest islands have $R_1=7.1$ nm and the youngest $R_{12}=0.5$ nm. Their contact area is $\pi(7.6)^2=181.5$ nm², which is $E_{12,1}$. Before cycle 12 the oldest islands had radius $0.5+0.6\cdot10=6.5$ nm, so $E_{1,12}=181.5-\pi(6.5)^2=48.7$ nm². Burial protects the oldest islands from most of the cycle-12 nuclei that would otherwise touch them.

For cycle 1 the histogram holds 213 islands, and unfolding gives 217.8. The density is $217.8/(4.0\times10^6)=5.45\times10^{-5}$ nm⁻², or $5.45\times10^9$ cm⁻². The solution assigns these islands a probability 0.843 of remaining isolated, so

$$J_1=\frac{5.45}{0.843}\times10^9=6.46\times10^9\ \text{cm}^{-2}\ \text{per cycle},$$

with an error of 0.48 in the same unit. The true value is 6.50. A selection of the results, in $10^9$ cm⁻² per cycle:

| cycle | count | isolated | $J$ | true |
|---|---|---|---|---|
| 1 | 213 | 0.843 | 6.46 ± 0.48 | 6.50 |
| 4 | 108 | 0.880 | 3.01 ± 0.35 | 3.08 |
| 6 | 123 | 0.904 | 3.39 ± 0.36 | 3.18 |
| 10 | 195 | 0.946 | 5.26 ± 0.43 | 4.21 |
| 12 | 162 | 0.964 | 4.17 ± 0.36 | 4.80 |

The burst and the later rise are both recovered. Cycle 10 is a warning: it lies 2.4 error bars above the truth, and with cycle 12 low, the data alone suggest a peak that the true history does not have. Such a deviation is not remarkable among twelve values. The squared deviations of the whole history, weighted with the inverse covariance, sum to 13.1, where about 12 is expected.

In cycle 6 the relative error is $0.36/3.39=10.6$ %, against $1/\sqrt{123}=9.0$ % from bare counting. Sizing also ties neighbouring rates together: $J_6$ and $J_7$ have correlation $-0.15$, since an island moved out of one bin enters the next. For the sum over all cycles, $(49.8\pm1.2)\times10^9$ cm⁻², the correlations matter a little. Without them the error would be 1.4. The true sum is 48.1. It counts nuclei per uncovered area and is therefore not the number of islands per total area.

## Tests on repeated experiments

The same experiment was simulated 1000 times by placing islands in the plane, without use of the isolation law. The mean isolated densities agree with the law within 0.4 % in every cycle. With about $10^5$ islands in the least populated cycles, a sampling error of 0.3 % is expected there, so the agreement is as close as can be asked of a law that is exact for $r_0\le g$. If the burial term $\pi\rho_{kj}^2$ is dropped, the law misses cycle 1 by 2.1 % instead of 0.2 %.

The number of isolated islands per image has a variance of 0.929 times its mean, where the covariance formula gives 0.910 and a Poisson count would give 1. The neglected part of the pair density is positive, because two nearby isolated islands share part of the region that must be empty. Including this effect raises the predicted ratio only to 0.916. The remaining difference is 1.3 sampling errors and needs no further explanation.

The recovered rates average to the true ones within 0.5 %. Their scatter is between 0.96 and 1.04 times the predicted error. Error bars computed from each data set alone cover the truth in 67.9 % of cases, close to the Gaussian 68.3 %.

## What a real surface changes

The growth rate, island density and number of cycles are rough values for tungsten. Sizing to 0.2 nm and finding every island of 0.5 nm radius are demanding requirements: they call for high-resolution electron microscopy, and the counting errors quoted here need it over a total area of 4 µm². The following departures were each sized alone, with everything else held at the example's values.

- **Growth rate.** If islands really grow 2 % faster than assumed, the oldest end $0.02\cdot6.6=0.13$ nm larger. More islands of cycle 2 then spill into the open bin of cycle 1 and fewer islands of cycle 1 drop out of it, so $J_1$ rises by 1.9 error bars. This is nearly as serious as omitting the contact correction, which lowers $J_1$ by 15 %, or 2.1 error bars. Linear growth with a well-calibrated rate should therefore be checked before the early history is trusted, particularly because very small islands may not yet grow at their later rate. A constant offset in the measured radii matters about as much: if all are read 0.1 nm too large, $J_1$ rises by 1.6 error bars and $J_{12}$ falls by 1.8.
- **Uneven growth.** A random spread of 0.05 nm times the square root of the age in cycles shifts no rate by more than 0.33 error bars. This describes growth that varies independently from cycle to cycle. If each island instead keeps its own rate, with a spread of 5 % between islands, $J_1$ falls by 0.9 error bars.
- **Missed newborn islands.** If 20 % of the smallest bin goes undetected, $J_{12}$ falls by 21.5 %. $J_{11}$ rises by 1.8 %, because too little spill from the smallest bin is subtracted from its neighbour. $J_1$ changes by less than 0.1 %: the early history hardly depends on seeing the latest nuclei.
- **Depleted surroundings.** If nothing nucleates within 1 nm of an existing island, 1.1 % of the area is lost to nucleation in cycle 12. A nucleus there would have ended up touching its neighbour anyway, so the number of isolated newborns does not suffer. Instead, fewer old islands are lost to contact, and $J_1$ comes out about 1 % too high, far below its counting error.
- **Unresolved gaps.** If islands separated by less than 0.5 nm are read as touching, too many are left out of the histogram and $J_1$ falls by about 2 %, or a quarter of an error bar.
- **Image edges.** Without a guard border, 5.6 % of the largest islands with centres inside a 500 nm image would be cut by its edge, again a loss that is heaviest for the oldest.

Islands that migrate and merge are a different matter. A merged island that becomes round again looks like a single older one, and its radius no longer tells its age. The histogram alone cannot reveal this. Images taken after different numbers of cycles may reveal it, since without merging each must yield the same early history. Agreement is not proof, however: if islands merge only while they are young, every later image repeats the same wrong record. The full table of recovered rates is in the numerical output below.

## Table of computed values

```
cycles 12; radial growth 0.6 nm/cycle; start radius 0.5 nm
sizing error 0.2 nm; 16 images of side 500 nm
counted area A = 4.000e+06 nm^2; guard border 14.2 nm
One data set; rates J in 1e9 cm^-2 per cycle:
k  R(nm) count unfolded P(isolated) J +- error  true J
 1   7.1   213    217.8   0.8431    6.46 +- 0.48    6.50
 2   6.5   150    146.3   0.8553    4.28 +- 0.42    4.37
 3   5.9   130    130.6   0.8676    3.76 +- 0.39    3.42
 4   5.3   108    105.9   0.8797    3.01 +- 0.35    3.08
 5   4.7   113    112.8   0.8917    3.16 +- 0.35    3.05
 6   4.1   123    122.6   0.9035    3.39 +- 0.36    3.18
 7   3.5   137    138.2   0.9149    3.78 +- 0.38    3.39
 8   2.9   137    135.3   0.9260    3.65 +- 0.37    3.65
 9   2.3   159    157.7   0.9365    4.21 +- 0.40    3.92
10   1.7   195    199.3   0.9464    5.26 +- 0.43    4.21
11   1.1   177    176.5   0.9556    4.62 +- 0.41    4.51
12   0.5   162    161.0   0.9638    4.17 +- 0.36    4.80
isolated islands counted: 1804
sum of J: 49.76 +- 1.24 1e9 cm^-2
true sum of J: 48.07 1e9 cm^-2
sum error if correlations ignored: 1.36 1e9 cm^-2
correlation of J_6 with J_7: -0.148
correlation of J_6 with J_8: 0.023
chi-square of this data set: 13.08 for 12 rates
E_1,12 = 48.73 nm^2; E_12,1 = 181.46 nm^2
sizing response, own bin 0.8664, next bin 0.0668
spectral radius of diag(J)E: 0.1235
Tests over 1000 simulated data sets:
largest error of isolation law: 0.38 %
cycle-1 error with, without burial term: -0.24, 2.05 %
count variance/mean: simulated 0.929, formula 0.910
largest mean bias of J: 0.50 %
simulated/predicted error of J: 0.956 to 1.043
one-sigma coverage 0.6788; mean chi-square 12.29
Noise factor of a cycle-to-cycle alternation:
growth 0.6 nm/cycle: 1.365
growth 0.1 nm/cycle: 2.94e+08
same, groups of 6 cycles: 2.107
Effects left out (shifts in units of the error bar where stated):
no contact correction, cycle 1: -15.2 % = -2.07 error bars
growth rate 2 % higher: 1.90 error bars, at cycle 1
growth spread 0.05 nm per root cycle: -0.33 error bars, at cycle 1
20 % of smallest bin missed: J_12 -21.5 %, J_11 1.8 %, J_1 -0.05 %
1 nm depletion zone removes 1.12 % of the area at cycle 12
largest islands cut by edges, no guard: 5.6 %
```
